# Isotopic Perturbation of a Degenerate Fast Equilibrium in NMR

A molecule interconverts between two tautomers, A ⇌ B. Two nuclei of the same element, C1 and C2, exchange their surroundings in the process: in A, C1 occupies site $a$ and C2 site $b$; in B it is the other way round. Without a label the tautomers are related by symmetry and equally populated. Now a light atom next to C1 is replaced by its heavy isotope, H by D, while the corresponding neighbour of C2 remains H.

The chemical shifts with light neighbours are $\delta_a$ and $\delta_b$, and $\Delta=\delta_b-\delta_a$. Shifts increase with precession frequency. The populations of the labelled molecule are $p_A$ and $p_B=1-p_A$, and $K=p_B/p_A$. Electronic energies are taken in the Born–Oppenheimer approximation, so the potential surface does not depend on nuclear mass. Spin relaxation and spin–spin coupling are left out. Formulas keep $\hbar$ and $k_B$; numerical results are in ppm, cm$^{-1}$ and kelvin, the natural units here.

## (a) The line under fast exchange

**Find the position, width and weight of the line of one nucleus when exchange is fast, with the first correction to its position.**

**Solution.** Let the nucleus precess at $\Omega_A$ in tautomer A and $\Omega_B$ in B, with $W=\Omega_B-\Omega_A$. Its transverse magnetizations obey

$$\dot M_A=(i\Omega_A-k_{AB})M_A+k_{BA}M_B,$$
$$\dot M_B=k_{AB}M_A+(i\Omega_B-k_{BA})M_B .$$

Equilibrium requires $p_Ak_{AB}=p_Bk_{BA}$. With $k=k_{AB}+k_{BA}$ this gives $k_{AB}=kp_B$ and $k_{BA}=kp_A$. In the frame rotating at the mean frequency $\bar\Omega=p_A\Omega_A+p_B\Omega_B$, the two frequencies are

$$\Omega_A-\bar\Omega=-p_BW,\qquad \Omega_B-\bar\Omega=p_AW .$$

A solution proportional to $e^{\lambda t}$ therefore requires

$$[\lambda+p_B(k+iW)]\,[\lambda+p_A(k-iW)]-k^2p_Ap_B=0 .$$

The product of the two constant terms is $p_Ap_B(k^2+W^2)$, so $k^2p_Ap_B$ cancels:

$$\lambda^2+[k-i(p_A-p_B)W]\lambda+p_Ap_BW^2=0 .$$

For $k\gg|W|$ one root is close to $-k$ and decays quickly. The other is small. Neglecting $\lambda^2$ and expanding the denominator gives

$$\lambda_s\simeq-\frac{p_Ap_BW^2}{k-i(p_A-p_B)W}
\simeq-\frac{p_Ap_BW^2}{k}-i\,\frac{p_Ap_B(p_A-p_B)W^3}{k^2}.$$

The neglected $\lambda^2$ contributes a real term of order $W^4/k^3$ and does not alter the imaginary part shown. The line thus lies at the population average $\bar\Omega$, up to terms of order $W^3/k^2$. Its decay rate $R=p_Ap_BW^2/k$ gives a Lorentzian of full width $R/\pi$ in hertz.

The signal is $c_se^{\lambda_st}+c_fe^{\lambda_ft}$, where $f$ denotes the fast root. It starts at 1, so $c_s+c_f=1$. Its initial slope in the rotating frame is $i(-p_Ap_BW+p_Bp_AW)=0$, because the exchange terms cancel in the sum. Hence $c_s\lambda_s+c_f\lambda_f=0$ and

$$c_f=-c_s\frac{\lambda_s}{\lambda_f}\simeq-\frac{p_Ap_BW^2}{k^2}.$$

Nearly all the intensity is in the averaged line. When $k$ is comparable with $|W|$, these expansions fail and the full quadratic must be used.

## (b) The splitting between C1 and C2

**Express $D=\delta(\mathrm{C1})-\delta(\mathrm{C2})$ through $K$, allowing for a direct effect of the label on C1. Where is the centre of the pair?**

**Solution.** Even without any equilibrium, replacing H by D next to C1 changes its shift a little. Call this intrinsic isotope shift $s_a$ in site $a$ and $s_b$ in site $b$ (heavy minus light), and suppose that the remote nucleus C2 has none. The population averages from (a) are

$$\delta(\mathrm{C1})=p_A(\delta_a+s_a)+p_B(\delta_b+s_b),$$
$$\delta(\mathrm{C2})=p_A\delta_b+p_B\delta_a .$$

Subtraction gives

$$D=(p_B-p_A)\Delta+p_As_a+p_Bs_b .$$

Since $p_A=1/(1+K)$ and $p_B=K/(1+K)$,

$$D=D_{\rm eq}+p_As_a+p_Bs_b,\qquad
D_{\rm eq}=\Delta\,\frac{K-1}{K+1}=\Delta\tanh\!\left(\tfrac12\ln K\right).$$

The last form follows from multiplying numerator and denominator by $K^{-1/2}$. $D_{\rm eq}$ is Saunders's isotopic perturbation splitting. It vanishes at $K=1$, and its magnitude cannot exceed $|\Delta|$. A small population imbalance is multiplied by the whole site difference, which may be large.

To invert the relation, write $D_{\rm eq}(K+1)=\Delta(K-1)$ and collect $K$:

$$K=\frac{\Delta+D_{\rm eq}}{\Delta-D_{\rm eq}} .$$

The intrinsic part must be removed from the measured $D$ before this is used.

Adding the two shifts instead gives

$$\frac{\delta(\mathrm{C1})+\delta(\mathrm{C2})}{2}=\frac{\delta_a+\delta_b}{2}+\frac{p_As_a+p_Bs_b}{2}.$$

The first term is the position of the averaged line in the unlabelled molecule. The equilibrium part moves C1 and C2 by equal and opposite amounts about it; the intrinsic part displaces the centre.

Finite exchange rate adds a correction, given here for the equilibrium part alone, without intrinsic shifts. For C1, $W=2\pi\nu_0\Delta$, with $\nu_0$ the Larmor frequency and $\Delta$ as a pure fraction; for C2, $W$ has the opposite sign. The frequency corrections from (a) are then opposite too, and the difference of the lines becomes

$$W(p_B-p_A)\left[1+\frac{2p_Ap_BW^2}{k^2}\right].$$

## (c) Why the label changes K

**Show what classical mechanics predicts for $K$, then find $K$ for harmonic quantum vibrations and its low- and high-temperature limits.**

**Solution.** Assume one well per labelled tautomer; unequal numbers of equivalent wells would add a statistical factor to $K$. In the quantum treatment, tunnelling between the wells is neglected, so that each state belongs to one tautomer. The classical partition function of a well is a momentum integral times the integral of $e^{-V/k_BT}$ over the well. The momentum integrals agree, because both tautomers contain the same masses. The configuration integrals contain no masses, and the symmetry of $V$ maps one well onto the other. Hence $K=1$ classically, whatever the masses. The splitting $D_{\rm eq}$ is a quantum effect.

In quantum mechanics each harmonic mode with $u=\hbar\omega/k_BT$ contributes

$$\sum_{n=0}^{\infty}e^{-u(n+1/2)}=\frac{e^{-u/2}}{1-e^{-u}}=\frac{1}{2\sinh(u/2)} .$$

Treat all coordinates as bound. This leaves out free rotation of the whole molecule, whose moments of inertia can differ slightly between A and B. The two minima have equal electronic energy, so

$$\ln K=\sum_i\left[\ln\sinh\frac{u_{i,A}}{2}-\ln\sinh\frac{u_{i,B}}{2}\right].$$

*Low temperature, all $u\gg1$.* Here $\sinh(u/2)\simeq\tfrac12e^{u/2}$, and

$$\ln K\simeq\frac{\varepsilon}{k_BT},\qquad \varepsilon=\frac{\hbar}{2}\sum_i(\omega_{i,A}-\omega_{i,B}).$$

The quantity $\varepsilon$ is the zero-point energy of A minus that of B.

*High temperature, all $u\ll1$.* Here $\ln\sinh(u/2)\simeq\ln(u/2)+u^2/24$. The squared frequencies are the eigenvalues of $M^{-1}F$, with $M$ the mass matrix and $F$ the force-constant matrix of the bound coordinates. In coordinates matched by the symmetry of the wells, $F_B$ follows from $F_A$ by permuting coordinates and, where the symmetry requires it, reversing the sign of some. Neither operation changes the determinant. The product of the frequencies is therefore the same in A and B, and the logarithms cancel. The sum of the squares is a trace:

$$\ln K\simeq\frac{\hbar^2}{24k_B^2T^2}\,\mathrm{Tr}\left[M^{-1}(F_A-F_B)\right].$$

The preference now dies out as $1/T^2$, towards the classical value $K=1$. A coupled four-coordinate force field, with levels summed explicitly, gives $\ln K=-4.16\times10^{-4}$ against $-4.17\times10^{-4}$ from the trace formula. Doubling the temperature there reduces $\ln K$ by a factor 3.997.

## (d) Temperature dependence of the equilibrium part

**Let each site have one relevant bond to H or D, with a much heavier partner. Which tautomer is preferred, and how does $D_{\rm eq}$ vary with temperature?**

**Solution.** Let $\omega_a,\omega_b$ be the frequencies with H. With D they are multiplied by $\rho=\sqrt{m_H/m_D}$, because the force constants are unchanged. In A, D is in site $a$ and H in site $b$, so the frequencies sum to $\rho\omega_a+\omega_b$. In B the sum is $\omega_a+\rho\omega_b$. Therefore

$$\varepsilon=\frac{\hbar}{2}(1-\rho)(\omega_b-\omega_a).$$

If $b$ is the stiffer site, $\varepsilon>0$ and $K>1$: the heavy isotope prefers the stiffer bond, where substitution saves more zero-point energy.

For stiff bonds, $\hbar\omega\gg k_BT$, and constant $\Delta$,

$$D_{\rm eq}=\Delta\tanh x,\qquad x=\frac{\varepsilon}{2k_BT}.$$

The steepness is measured by the local exponent $n=-d\ln|D|/d\ln T$. A law $T^{-n}$ has this exponent. Since $dx/d\ln T=-x$,

$$n_{\rm eq}=\frac{x}{\tanh x\,\cosh^2x}=\frac{2x}{\sinh 2x}.$$

For positive $\varepsilon$ there are three regimes:

- If $k_BT\ll\varepsilon$, then $D_{\rm eq}\to\Delta$ and $n_{\rm eq}\to0$. One tautomer holds nearly all the population. This requires a tunnelling splitting much smaller than $\varepsilon$; otherwise even the lowest state is shared between the wells, and $D_{\rm eq}$ stays below $\Delta$ in magnitude.
- If $\varepsilon\ll k_BT\ll\hbar\omega$, then $D_{\rm eq}\simeq\Delta\varepsilon/2k_BT$ and $n_{\rm eq}\simeq1$.
- If $k_BT\gg\hbar\omega$, part (c) applies: $D_{\rm eq}\simeq\tfrac12\Delta\ln K\propto T^{-2}$, so $n_{\rm eq}\to2$.

The middle regime is the useful one. It requires site frequencies similar enough that $\varepsilon$, a difference of zero-point energies, is much smaller than each $\hbar\omega$. For sites of very different stiffness there need be no range of temperature with $n_{\rm eq}\simeq1$ throughout.

## (e) Temperature dependence of an intrinsic shift

**For one vibrational coordinate $q$, derive the leading intrinsic isotope shift and its behaviour for stiff and soft modes.**

**Solution.** Expand the shift and the potential about the minimum:

$$\delta(q)=\delta_0+gq+\tfrac12hq^2,\qquad V(q)=\tfrac12V_2q^2+\tfrac16V_3q^3+\dots$$

The coefficients do not depend on the isotope. In a stationary bound state $\langle p\rangle$ is constant, so the mean force vanishes:

$$0=\langle V'(q)\rangle\simeq V_2\langle q\rangle+\tfrac12V_3\langle q^2\rangle
\quad\Rightarrow\quad \langle q\rangle\simeq-\frac{V_3}{2V_2}\langle q^2\rangle .$$

The relation is linear, so it also holds for thermal averages. The isotope shift is the heavy-minus-light difference

$$s=G\left(\langle q^2\rangle_D-\langle q^2\rangle_H\right),\qquad G=\frac h2-\frac{gV_3}{2V_2}.$$

To leading order $\langle q^2\rangle$ may be taken from the harmonic oscillator. Its mean energy is $\tfrac12\hbar\omega\coth(\hbar\omega/2k_BT)$, and half of this is the potential energy $\tfrac12m\omega^2\langle q^2\rangle$. Thus

$$\langle q^2\rangle=\frac{\hbar}{2m\omega}\coth\frac{\hbar\omega}{2k_BT}.$$

*Stiff mode.* The hyperbolic cotangent is 1, apart from terms of order $e^{-\hbar\omega/k_BT}$. Because $m\omega=\sqrt{mV_2}$, the heavy isotope has $\langle q^2\rangle$ smaller by the factor $\rho$, and

$$s\simeq-G\,\frac{\hbar(1-\rho)}{2m_H\omega},$$

where $\omega$ refers to H. This does not depend on temperature, so $n\simeq0$.

*Soft mode.* With $\coth z\simeq1/z+z/3$ and $z=\hbar\omega/2k_BT$,

$$\langle q^2\rangle\simeq\frac{k_BT}{m\omega^2}+\frac{\hbar^2}{12mk_BT}.$$

The first term equals $k_BT/V_2$ and is the same for both isotopes. The second leaves

$$s\simeq-\frac{G\hbar^2}{12k_BT}\left(\frac1{m_H}-\frac1{m_D}\right),$$

so here $n\simeq1$, as long as the thermal motion is small enough for higher anharmonic corrections to be neglected. Within this range an intrinsic shift from a soft mode has the same $1/T$ law as the equilibrium splitting in its middle regime.

## (f) What temperature dependence can establish

**Under which conditions does a series of spectra separate the two effects, and how is the separation made?**

**Solution.** Let $t=(K-1)/(K+1)$, so that $p_A=(1-t)/2$ and $p_B=(1+t)/2$. The result of (b) becomes

$$D=\frac{s_a+s_b}{2}+\left[\Delta+\frac{s_b-s_a}{2}\right]t .$$

Suppose that the isotope-sensitive modes are stiff, that $\Delta$ is nearly constant, and that $|s_b-s_a|\ll|\Delta|$. Then

$$D(T)\simeq s+\Delta\tanh\frac{\theta}{2T},\qquad s=\frac{s_a+s_b}{2},\quad \theta=\frac{\varepsilon}{k_B}.$$

For $T\gg\theta$, but with the stiff modes still almost entirely in their ground states, a plot against $1/T$ is nearly straight. Its slope is close to $\Delta\theta/2$, from the equilibrium, and its intercept estimates $s$, the intrinsic shift. When $s$ is small, even a slight curvature can change the intercept noticeably, because the line is extrapolated to $1/T=0$. In this range the site difference $\Delta$ has to be known separately if $\theta$ is wanted, for example from a slow-exchange spectrum, since the slope gives only the product $\Delta\theta$.

The temperature test has limits. If $\Delta$ drifts as $\Delta_0(1+cT)$, the equilibrium part $\Delta\theta/2T$ acquires the constant term $c\Delta_0\theta/2$, which a fit with constant $\Delta$ assigns to $s$. In the example of (g), a drift of 1% per 100 K would change the fitted $s$ by about 0.2 ppm, so $\Delta$ must be known well over the whole temperature range. By (e), a $1/T$ variation alone does not prove an equilibrium, because a soft mode can imitate it. By (d), a constant splitting does not exclude one, because $D_{\rm eq}$ saturates when $k_BT\ll\varepsilon$, provided that exchange is still fast at such temperatures. The centre of the pair gives a further criterion. If C2 has no intrinsic shift, the intrinsic part of $D$ displaces the centre by half its value, whether the modes are stiff or soft; the equilibrium part leaves the centre in place.

## (g) A numerical case

**Apply the results to a model with H wavenumbers of 2800 and 3000 cm$^{-1}$ in sites $a$ and $b$, isotope masses of 1 and 2 u, and a site difference of 100 ppm at rigid geometry. Each bond has a Morse potential with parameter $\alpha=1$ bohr$^{-1}$, and the shift rises by 30 ppm per bohr of stretch.**

**Solution.** These are round model parameters, not those of a particular molecule. The zero-point preference is

$$\frac{\varepsilon}{hc}=\tfrac12(3000-2800)\left(1-\frac1{\sqrt2}\right)\ \mathrm{cm^{-1}}=29.29\ \mathrm{cm^{-1}},$$

or $\theta=42.14$ K. Averaging over the H vibrations changes $\Delta$ slightly, to 99.93 ppm at 300 K. There $x=42.14/600=0.0702$ and $\tanh x=0.0701$, so $D_{\rm eq}\simeq99.93\times0.0701=7.01$ ppm.

For the intrinsic part, expand the Morse potential $V=D_e(1-e^{-\alpha q})^2$, with $D_e$ its well depth. This gives $V_2=2D_e\alpha^2$ and $V_3=-6D_e\alpha^3$, hence $-V_3/2V_2=3\alpha/2$. With $h=0$, $G=\tfrac32\alpha g>0$, so $s$ is negative: the D bond is shorter on average. In the ground state the leading formula gives $s_a=-0.283$ ppm and the numerical Morse levels give $-0.291$ ppm. The leading formula is too small in magnitude by about 3% of the numerical value. Halving $\alpha$ reduces this relative error by a factor near 4, as expected if it is of second order in the anharmonicity.

The following values come from a Boltzmann sum over the joint Morse levels of both bonds in both tautomers. The splittings are in ppm.

| $T$ (K) | $K$ | equilibrium | intrinsic | total |
|---|---|---|---|---|
| 60 | 2.018 | 33.719 | −0.278 | 33.441 |
| 150 | 1.324 | 13.946 | −0.280 | 13.666 |
| 300 | 1.151 | 7.005 | −0.280 | 6.725 |
| 400 | 1.111 | 5.241 | −0.280 | 4.961 |

From 150 to 300 K the equilibrium part halves, while the intrinsic part stays the same to the digits shown. At 60 K the intrinsic part is slightly smaller in magnitude. The stiffer site $b$ is then favoured, and by (e) its intrinsic shift is the smaller one.

At 300 K the exponents are 1.000 for the equilibrium part and 0.004 for the stiff intrinsic shift $s_a$. The formula $2x/\sinh2x$ gives 0.997 for the former. The sign of this small difference follows from excited levels. They are more accessible for D in the softer site $a$, so on heating they favour A and make $K$ fall faster than zero-point energy alone would. At 60 K the sum and the formula agree on 0.922; the reduction below 1 is the onset of saturation.

Ignoring the intrinsic part at 300 K would give

$$K=\frac{99.93+6.725}{99.93-6.725}=1.144$$

instead of 1.151. The centre of the pair reveals the omission: it lies 0.140 ppm below the unlabelled line, half the intrinsic part.

Two temperatures already show how the separation works. A straight line in $1/T$ through the totals at 150 and 300 K has the intercept $2\times6.725-13.666=-0.216$ ppm. This misses the intrinsic value by 0.06 ppm, mostly because $\tanh x$ bends. For a pure hyperbolic tangent the same construction gives $\Delta(2\tanh x-\tanh2x)\simeq2\Delta x^3=0.07$ ppm instead of zero. Fitting the hyperbolic tangent itself to seven temperatures between 150 and 300 K gives $s=-0.284$ ppm and $\theta=42.16$ K, against directly computed values of $-0.281$ ppm and 42.14 K.

The soft-mode exception can also be given a size. A harmonic mode of 100 cm$^{-1}$ with $g=0$ and $h=10$ ppm/bohr$^2$ has an intrinsic shift of $-0.120$ ppm at 300 K and an exponent of 0.99. Its temperature law is almost that of the equilibrium part. In this model its magnitude is about sixty times smaller, but the exponent alone would not identify it.

Finally, take a Larmor frequency of 100 MHz, for which $W=6.28\times10^4$ rad/s. At $k=10^8$ s$^{-1}$ each line has an exchange width of 3.1 Hz, and the equilibrium splitting is 700 Hz. At $k=10^6$ s$^{-1}$ the relative correction to the splitting is still only 0.2%, but the width, which scales as $1/k$, is a hundred times larger, about 310 Hz. Broadening therefore limits the measurement well before the averaged position fails.

## Numbers as computed

```
H wavenumber in site a, site b: 2800, 3000 cm^-1
masses of light and heavy isotope: 1, 2 u
rigid site difference: 100.0 ppm
shift slope: 30.0 ppm/bohr; Morse parameter: 1.0 bohr^-1
zero-point preference epsilon: 29.289 cm^-1
epsilon / k_B: 42.141 K
site difference Delta with vibration, 300 K: 99.934 ppm
T=60 K: K=2.01848, equilibrium part=33.719 ppm, intrinsic part=-0.2778 ppm, total=33.441 ppm
T=150 K: K=1.32437, equilibrium part=13.946 ppm, intrinsic part=-0.2797 ppm, total=13.666 ppm
T=200 K: K=1.23455, equilibrium part=10.489 ppm, intrinsic part=-0.2801 ppm, total=10.209 ppm
T=300 K: K=1.15076, equilibrium part=7.005 ppm, intrinsic part=-0.2803 ppm, total=6.725 ppm
T=400 K: K=1.11069, equilibrium part=5.241 ppm, intrinsic part=-0.2796 ppm, total=4.961 ppm
300 K: C1, C2, unlabelled line: 54.172, 47.447, 50.950 ppm
300 K: displacement of the pair's centre: -0.1402 ppm
300 K: K inferred from total splitting, intrinsic part ignored: 1.14429
intrinsic shift s_a, ground state: grid -0.2911 ppm, leading order -0.2834 ppm
exponent n of equilibrium part at 60 K: 0.9223 (formula 0.9223)
exponent n of equilibrium part at 300 K: 0.9999 (formula 0.9967)
exponent n of stiff intrinsic shift at 300 K: 0.0043
soft mode: 100 cm^-1, shift curvature 10 ppm/bohr^2
soft intrinsic shift at 300 K: grid -0.1196 ppm, 1/T limit -0.1203 ppm
exponent n of soft intrinsic shift at 300 K: 0.9886
fit 150-300 K: intrinsic part -0.2842 ppm (direct mean -0.2811 ppm)
fit 150-300 K: epsilon/k_B = 42.156 K
Larmor frequency: 100 MHz; W = 6.2790e+04 rad/s
exchange rate 1e+06 s^-1: relative splitting correction 1.967e-03 (formula 1.962e-03)
exchange rate 1e+08 s^-1: exchange width 3.122 Hz, splitting 700.49 Hz
coupled wells, hot: ln K = -4.1625e-04 (trace law -4.1667e-04)
coupled wells, hot: ln K falls by factor 3.9970 when T doubles
```
